**Conductivity anisotropy of the fourfold ladder on (110) silicon**

The program tests the result $\sigma_{[001]}/\sigma_{[1\bar10]}=(m_l+m_t)/(2m_t)$, where $m_l$ and $m_t$ are the longitudinal and transverse valley masses and the relaxation time does not depend on direction. It asserts that the in-plane masses found by diagonalizing the confined Hamiltonian, with its tilt term kept, agree with the formulas in two different wells. It also asserts that the mean normal velocity vanishes, and that quadrature of the Boltzmann integral gives the predicted ratio for three energy dependences of the relaxation time. A three-dimensional thermal average confirms the smaller ratio of the unconfined valleys. The two-band solver is compared with second-order perturbation theory in weak confinement. The output shows a ratio of 2.911 with confinement and 1.656 for the same four valleys without it. Real unconfined silicon fills all six valleys equally and has a ratio of 1. The program also sizes three neglected effects, each within a simple model. Nonparabolicity lowers the ratio to 2.487. Roughness scattering with an unscreened Gaussian rate lowers it to 2.745, but screening, which the program omits, favours large-angle scattering at this density and raises the ratio to about 5 to 7. Occupation of the twofold ladder at 300 K, with equal relaxation times in both ladders and parabolic in-plane masses, lowers the ratio to 1.836 with the parabolic ladder offset or 1.589 with the two-band offset. Using the two-band dispersion in the plane as well, which the program does not do, gives about 1.3.

## Numerical check

```python
# Result under test: for electrons in the fourfold ladder of a (110) silicon layer,
#   sigma[001] / sigma[1-10] = (ml + mt) / (2 mt)   for a direction-independent relaxation time.
# ml, mt : longitudinal and transverse valley masses (free-electron masses)
# axes   : 1 = [1-10], 2 = [001] (both in the plane), 3 = [110] (normal, coordinate z)
# W      : inverse-mass tensor in these axes;  C = hbar^2/m0 in eV nm^2
# Energies in eV, lengths in nm, wavevectors in 1/nm.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, expit

C = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
KB = sc.k / sc.e
ml, mt = 0.916, 0.19                 # rough silicon values
lattice = 0.5431                     # nm
k0 = 0.15 * 2 * np.pi / lattice      # distance of the valley minimum from X
field = 0.05                         # V/nm, equal to 0.5 MV/cm
density = 0.04                       # 1/nm^2, equal to 4e12 1/cm^2
tau = 0.3e-12                        # s
rough_length = 1.5                   # nm, roughness correlation length
eps_r = 11.7

# Derived formulas
m_110 = (ml + mt) / 2
m_001 = mt
m_norm = 2 * ml * mt / (ml + mt)
ratio = m_110 / m_001
ratio_bulk = 2 * ml / (ml + mt)

AXES = np.array([[1, -1, 0], [0, 0, np.sqrt(2)], [1, 1, 0]]) / np.sqrt(2)


def inverse_mass(valley_axis):
    a = np.array(valley_axis, float)
    crystal = np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(a, a)
    return AXES @ crystal @ AXES.T


def make_grid(width, n=280):
    """Hard-wall grid: positions, operator k3^2, operator k3."""
    h = width / n
    z = h * np.arange(1, n + 1)
    up = np.eye(n, k=1)
    k_squared = (2 * np.eye(n) - up - up.T) / h**2
    k_linear = -1j * (up - up.T) / (2 * h)
    return z, k_squared, k_linear


def confined(W, potential, grid, k1, k2):
    """Lowest level and state, cross terms kept, nothing eliminated."""
    z, K2, K = grid
    inplane = W[0, 0]*k1**2 + W[1, 1]*k2**2 + 2*W[0, 1]*k1*k2
    H = 0.5 * C * (W[2, 2]*K2 + 2*(W[0, 2]*k1 + W[1, 2]*k2)*K
                   + inplane*np.eye(len(z))) + np.diag(potential)
    e, v = eigh(H, subset_by_index=[0, 0])
    return e[0], v[:, 0]


# Test: in-plane masses by diagonalization, two wells, three valley pairs
grid = make_grid(14.0)
z = grid[0]
wells = [field * z, 0.02 * (z - 5)**2 + 0.01 * z]
step = 0.3
expected = {(1, 0, 0): (m_110, m_001), (0, 1, 0): (m_110, m_001),
            (0, 0, 1): (mt, ml)}
found = {}
for axis, masses in expected.items():
    W = inverse_mass(axis)
    for number, well in enumerate(wells):
        base = confined(W, well, grid, 0, 0)[0]
        e1 = confined(W, well, grid, step, 0)[0] - base
        e2 = confined(W, well, grid, 0, step)[0] - base
        got = (C * step**2 / (2 * e1), C * step**2 / (2 * e2))
        assert np.allclose(got, masses, rtol=2e-3), (axis, got)
        found[axis, number] = got
m1_num, m2_num = found[(1, 0, 0), 0]

# Test: confinement cancels the mean normal velocity and sets the in-plane one
W = inverse_mass((1, 0, 0))
state = confined(W, field * z, grid, step, 0)[1]
k3_mean = np.real(np.vdot(state, grid[2] @ state))
v_normal = W[2, 2] * k3_mean + W[0, 2] * step
v_inplane = W[0, 0] * step + W[0, 2] * k3_mean
assert abs(v_normal) < 2e-3 * abs(W[0, 2] * step)
assert abs(v_inplane * m_110 / step - 1) < 2e-3

# Test: Boltzmann conductivity by quadrature, several relaxation laws
k = np.linspace(-1.6, 1.6, 641)
k1g, k2g = np.meshgrid(k, k, indexing="ij")
energy = 0.5 * C * (k1g**2 / m1_num + k2g**2 / m2_num)
v1, v2 = np.gradient(energy, k, k)
for temperature in (77.0, 150.0):
    kT = KB * temperature
    occ = expit((0.007 - energy) / kT)
    window = occ * (1 - occ) / kT
    for power in (0, 1, 2):
        relax = energy**power
        s1 = np.sum(v1**2 * relax * window)
        s2 = np.sum(v2**2 * relax * window)
        assert abs(s2 / s1 / ratio - 1) < 4e-3
        if power == 0:
            assert abs(s1 / np.sum(occ) / C * m_110 - 1) < 4e-3
            assert abs(s2 / np.sum(occ) / C * m_001 - 1) < 4e-3

# Test: same valleys without confinement, thermal average in three dimensions
kT = KB * 300
u = np.linspace(-6, 6, 61)
ux, uy, uz = np.meshgrid(u, u, u, indexing="ij")
s_110 = s_001 = 0.0
for mx, my in ((ml, mt), (mt, ml)):
    kx, ky, kz = (q * np.sqrt(m * kT / C) for q, m in
                  ((ux, mx), (uy, my), (uz, mt)))
    weight = np.exp(-0.5 * C * (kx**2/mx + ky**2/my + kz**2/mt) / kT)
    s_110 += np.sum(weight * (kx/mx - ky/my)**2 / 2)
    s_001 += np.sum(weight * (kz/mt)**2)
bulk_num = s_001 / s_110
assert abs(bulk_num / ratio_bulk - 1) < 1e-6

# Ladders in the triangular well (Airy levels), checked on the grid
zeros = -ai_zeros(4)[0]


def airy_levels(mass, F):
    return zeros * (C / (2 * mass))**(1/3) * F**(2/3)


four = airy_levels(m_norm, field)
two = airy_levels(mt, field)
assert abs(confined(W, field*z, grid, 0, 0)[0] / four[0] - 1) < 3e-3
W_two = inverse_mass((0, 0, 1))
assert abs(confined(W_two, field*z, grid, 0, 0)[0] / two[0] - 1) < 3e-3
assert four[0] < two[0]

# Neglected effect: nonparabolicity, from the two bands that cross at X.
# inv_M is the strength of the coupling C*ka*kb*inv_M of the two transverse wavevectors.
inv_M = 1 / mt - 1
gap = 2 * C * k0**2 / ml


def twofold_two_band(F, width, coupling):
    zz, K2, _ = make_grid(width)
    one = np.eye(len(zz))
    common = 0.5 * C * K2 / mt + np.diag(F * zz)
    mix = 0.5 * C * coupling * K2

    def levels(s):
        low = common + 0.5 * C * s**2 / ml * one
        high = common + 0.5 * C * (s - 2*k0)**2 / ml * one
        return eigh(np.block([[low, mix], [mix, high]]),
                    eigvals_only=True, subset_by_index=[0, 3])
    best = minimize_scalar(lambda s: levels(s)[0], bounds=(-0.3, 0.8),
                           method="bounded")
    return levels(best.x)


def fourfold_two_band(potential, g, k2, coupling):
    zz, K2, K = g
    one = np.eye(len(zz))
    common = (0.5 * C * (K2 / m_norm + k2**2 / mt * one)
              + np.diag(potential))
    high = common + 0.5 * C / ml * (4*k0**2 * one - 4*k0*K/np.sqrt(2))
    mix = C * coupling * k2 * K / np.sqrt(2)
    return eigh(np.block([[common, mix], [mix, high]]),
                eigvals_only=True, subset_by_index=[0, 0])[0]


# Test: twofold lowering against second-order theory in a weak field
weak = field / 10
weak_width = 14.0 * 10**(1/3)
weak_grid = make_grid(weak_width)
weak_plain = confined(W_two, weak*weak_grid[0], weak_grid, 0, 0)[0]
drop = weak_plain - twofold_two_band(weak, weak_width, inv_M)[0]
drop_theory = (mt * inv_M)**2 * airy_levels(mt, weak)[0]**2 / (5 * gap)
assert abs(drop / drop_theory - 1) < 0.10, (drop, drop_theory)

# Test: change of the fourfold [001] mass against second-order theory, soft well
omega = 0.010
soft_grid = make_grid(50.0)
soft = 0.5 * m_norm * omega**2 / C * (soft_grid[0] - 25)**2
dk = 0.05
shift = (fourfold_two_band(soft, soft_grid, dk, 0.0)
         - fourfold_two_band(soft, soft_grid, dk, inv_M))
k3_squared = m_norm * omega / (2 * C)
shift_theory = (C * inv_M * dk)**2 * k3_squared / 2 / gap
assert abs(shift / shift_theory - 1) < 0.08, (shift, shift_theory)

two_np = twofold_two_band(field, 14.0, inv_M)
rise = (fourfold_two_band(field*z, grid, dk, inv_M)
        - fourfold_two_band(field*z, grid, 0.0, inv_M))
m_001_np = C * dk**2 / (2 * rise)

# Neglected effect: thermal occupation of the twofold ladder, equal relaxation times,
# parabolic in-plane masses for either ladder offset
dos_four = 4 * np.sqrt(m_110 * m_001) / (np.pi * C)
dos_two = 2 * np.sqrt(ml * mt) / (np.pi * C)


def occupation(temperature, two_levels):
    kT = KB * temperature

    def fill(mu):
        return (dos_four * kT * np.sum(np.logaddexp(0, (mu - four) / kT)),
                dos_two * kT * np.sum(np.logaddexp(0, (mu - two_levels) / kT)))
    mu = brentq(lambda x: sum(fill(x)) - density, -1, 2, xtol=1e-13)
    n4, n2 = fill(mu)
    mixed = (n4/m_001 + n2/ml) / (n4/m_110 + n2/mt)
    return mu - four[0], n2 / (n4 + n2), mixed


fermi, share_cold, ratio_cold = occupation(4.2, two_np)
assert share_cold < 1e-6 and abs(ratio_cold / ratio - 1) < 1e-5

# Neglected effect: directional relaxation from roughness of finite range, unscreened.
# Screening favours large-angle scattering at this density and raises the ratio instead.
kF1 = np.sqrt(2*np.pi*density/4) * (m_110/m_001)**0.25
kF2 = np.sqrt(2*np.pi*density/4) * (m_001/m_110)**0.25
angle = 2 * np.pi * np.arange(240) / 240
p1, p2 = kF1 * np.cos(angle), kF2 * np.sin(angle)


def rough_ratio(length):
    q2 = (p1[:, None] - p1)**2 + (p2[:, None] - p2)**2
    rate = np.exp(-q2 * length**2 / 4)
    collision = np.diag(rate.sum(axis=1)) - rate
    inverse = np.linalg.pinv(collision, rcond=1e-10)
    a, b = p1 / m_110, p2 / m_001
    return (b @ inverse @ b) / (a @ inverse @ a)


assert abs(rough_ratio(0.0) / ratio - 1) < 1e-8
ratio_rough = rough_ratio(rough_length)

mobility = sc.e * tau / sc.m_e * 1e4
depletion = eps_r * sc.epsilon_0 * field * 1e9 / sc.e * 1e-4 - density*1e14/2

print(f"ml, mt: {ml}, {mt} m0")
print(f"W11 = W33: {W[0, 0]:.4f} 1/m0")
print(f"W13 for [100] valley: {W[0, 2]:.4f} 1/m0")
print(f"W22: {W[1, 1]:.4f} 1/m0")
print(f"normal mass, fourfold: {m_norm:.4f} m0")
print(f"normal mass, twofold: {mt:.4f} m0")
print(f"fourfold mass [1-10], formula: {m_110:.4f} m0")
print(f"fourfold mass [1-10], diagonalized: {m1_num:.4f} m0")
print(f"fourfold mass [001], formula: {m_001:.4f} m0")
print(f"fourfold mass [001], diagonalized: {m2_num:.4f} m0")
print(f"conductivity ratio, confined: {ratio:.3f}")
print(f"conductivity ratio, same four valleys unconfined: {bulk_num:.3f}")
print(f"test k1: {step:.2f} 1/nm; mean k3: {k3_mean:.4f} 1/nm")
print(f"field: {field*10:.2f} MV/cm")
print(f"electron density: {density*1e14:.2e} 1/cm2")
print(f"implied depletion density: {depletion:.2e} 1/cm2")
print(f"relaxation time: {tau*1e12:.2f} ps")
print(f"fourfold levels 1, 2: {four[0]*1e3:.1f}, {four[1]*1e3:.1f} meV")
print(f"twofold level 1, parabolic: {two[0]*1e3:.1f} meV")
print(f"ladder offset, parabolic: {(two[0]-four[0])*1e3:.1f} meV")
print(f"Fermi energy above fourfold level, 4.2 K: {fermi*1e3:.2f} meV")
print(f"broadening hbar/tau: {sc.hbar/tau/sc.e*1e3:.2f} meV")
print(f"mobility [001]: {mobility/m_001:.0f} cm2/Vs")
print(f"mobility [1-10]: {mobility/m_110:.0f} cm2/Vs")
print(f"two-band: k0 = {k0:.3f} 1/nm, gap = {gap:.3f} eV")
print(f"two-band: coupling 1/M = {inv_M:.3f} 1/m0")
print(f"twofold level 1, two-band: {two_np[0]*1e3:.1f} meV")
print(f"ladder offset, two-band: {(two_np[0]-four[0])*1e3:.1f} meV")
print(f"fourfold mass [001], two-band: {m_001_np:.4f} m0")
print(f"ratio with two-band [001] mass: {m_110/m_001_np:.3f}")
for temperature in (4.2, 77.0, 300.0):
    for name, levels in (("parabolic", two), ("two-band", two_np)):
        _, share, mixed = occupation(temperature, levels)
        print(f"{temperature:.1f} K, {name} offset: twofold share "
              f"{100*share:.2f} %, ratio {mixed:.3f}")
print(f"Fermi wavevectors [1-10], [001]: {kF1:.3f}, {kF2:.3f} 1/nm")
print(f"roughness correlation length: {rough_length:.1f} nm")
print(f"ratio with unscreened roughness scattering: {ratio_rough:.3f}")
print("no test failed")
```

Output:

```
ml, mt: 0.916, 0.19 m0
W11 = W33: 3.1774 1/m0
W13 for [100] valley: -2.0857 1/m0
W22: 5.2632 1/m0
normal mass, fourfold: 0.3147 m0
normal mass, twofold: 0.1900 m0
fourfold mass [1-10], formula: 0.5530 m0
fourfold mass [1-10], diagonalized: 0.5528 m0
fourfold mass [001], formula: 0.1900 m0
fourfold mass [001], diagonalized: 0.1900 m0
conductivity ratio, confined: 2.911
conductivity ratio, same four valleys unconfined: 1.656
test k1: 0.30 1/nm; mean k3: 0.1968 1/nm
field: 0.50 MV/cm
electron density: 4.00e+12 1/cm2
implied depletion density: 1.23e+12 1/cm2
relaxation time: 0.30 ps
fourfold levels 1, 2: 157.0, 274.5 meV
twofold level 1, parabolic: 185.7 meV
ladder offset, parabolic: 28.8 meV
Fermi energy above fourfold level, 4.2 K: 7.39 meV
broadening hbar/tau: 2.19 meV
mobility [001]: 2777 cm2/Vs
mobility [1-10]: 954 cm2/Vs
two-band: k0 = 1.735 1/nm, gap = 0.501 eV
two-band: coupling 1/M = 4.263 1/m0
twofold level 1, two-band: 175.8 meV
ladder offset, two-band: 18.8 meV
fourfold mass [001], two-band: 0.2224 m0
ratio with two-band [001] mass: 2.487
4.2 K, parabolic offset: twofold share 0.00 %, ratio 2.911
4.2 K, two-band offset: twofold share 0.00 %, ratio 2.911
77.0 K, parabolic offset: twofold share 1.49 %, ratio 2.796
77.0 K, two-band offset: twofold share 5.96 %, ratio 2.490
300.0 K, parabolic offset: twofold share 18.48 %, ratio 1.836
300.0 K, two-band offset: twofold share 24.74 %, ratio 1.589
Fermi wavevectors [1-10], [001]: 0.327, 0.192 1/nm
roughness correlation length: 1.5 nm
ratio with unscreened roughness scattering: 2.745
no test failed
```
